# Projected Range of Implanted Ions from Legendre Moments of Direction

A phosphorus ion that enters random silicon with 100000 eV travels, in the model used below, along a path 178.7 nm long. By the time its energy has fallen to 1000 eV, the mean cosine between its motion and the original direction is 0.16: almost all memory of direction has gone. Yet the calculated mean depth is 129.9 nm, or 73 percent of the path. To account for this we need to know how fast direction is lost, and where on the path the loss occurs.

## Direction as a function of path length

Let the ion start along $z$ with energy $E_0$ in a solid of atomic density $N$. The atoms are placed at random, each collision involves one atom, and the scattering is symmetric in azimuth. The solid fills all space, so no ion is lost through a surface. The algebra uses atomic units.

We first assume that energy is a fixed function of path length $s$:
$$\frac{dE}{ds}=-N S(E),\qquad S=S_n+S_e,\qquad S_n=\int T\,d\sigma. \tag{1}$$
Here $T$ is the energy given to an atom in one collision, and $S_n$ and $S_e$ are the nuclear and electronic stopping cross sections. Electronic loss is taken not to deflect the ion. The path ends at a small energy $E_c$.

Let $f(\mathbf\Omega,s)$ be the distribution of directions, integrated over position. Collisions move ions into and out of each direction:
$$\frac{\partial f}{\partial s}=N\int d\sigma\,[f(\mathbf\Omega')-f(\mathbf\Omega)], \tag{2}$$
where $\mathbf\Omega'$ makes the laboratory scattering angle $\theta$ with $\mathbf\Omega$, and $d\sigma$ includes an average over azimuth $\varphi$. With $\alpha$ the angle from $z$, expand
$$f=\sum_l\frac{2l+1}{4\pi}\,a_l(s)P_l(\cos\alpha). \tag{3}$$
Since $\int P_lP_k\,d\Omega=4\pi\delta_{lk}/(2l+1)$, the coefficient is $a_l=\langle P_l(\cos\alpha)\rangle$.

To insert (3) in (2) we need $P_l(\cos\alpha')$ averaged over azimuth. The addition theorem reads
$$P_l(\cos\alpha')=P_l(\cos\alpha)P_l(\cos\theta)+2\sum_{k=1}^{l}\frac{(l-k)!}{(l+k)!}P_l^k(\cos\alpha)P_l^k(\cos\theta)\cos k\varphi .$$
Every term in the sum averages to zero, which leaves the product $P_l(\cos\alpha)P_l(\cos\theta)$. Equation (2) therefore does not mix different $l$:
$$\frac{da_l}{ds}=-N\sigma_l a_l,\qquad \sigma_l=\int d\sigma\,[1-P_l(\cos\theta)]. \tag{4}$$
All ions start along $z$, so $a_l(0)=1$ and
$$\langle P_l\rangle(s)=e^{-G_l(s)},\qquad G_l(s)=\int_0^sN\sigma_l(E(s'))\,ds'. \tag{5}$$

Higher moments decay faster in soft scattering. For example, $1-P_2=\tfrac32(1-\cos\theta)(1+\cos\theta)\le3(1-\cos\theta)$, so $G_2\le3G_1$, with equality approached when all angles are small. Halfway along the phosphorus path, (5) gives $\langle P_1\rangle=0.795$ and $\langle P_2\rangle=0.531$. The exponents are 0.229 and 0.633, a ratio of 2.76. Its distance below 3 shows that large angles matter.

## The damped path integral

An element of path adds $dz=\cos\alpha\,ds$ to the depth. Its mean needs $l=1$ alone. Let $R$ be the total path length:
$$R_p=\int_0^R ds\,e^{-G_1(s)}. \tag{6}$$
From (1), $ds=-dE/(NS)$. In the exponent, $N$ cancels:
$$G_1=\int_E^{E_0}\frac{\sigma_1(E')}{S(E')}\,dE'.$$
The minus sign reverses the limits of the outer integral, and
$$R_p=\int_{E_c}^{E_0}\frac{dE}{NS(E)}\exp\!\left[-\int_E^{E_0}\frac{\sigma_1(E')}{S(E')}dE'\right]. \tag{7}$$

Two limits show its content. If $\sigma_1\to0$, then $R_p=R$. If $N\sigma_1=1/\lambda$ is constant, (6) gives $R_p=\lambda(1-e^{-R/\lambda})$. For $R\gg\lambda$ the mean depth saturates at $\lambda$: further path no longer has a preferred direction.

## Which momentum loss belongs in the exponent

Let $t=T/E$, $A=M_2/M_1$, and let $p$ and $p'=p\sqrt{1-t}$ be the ion momentum before and after an elastic collision. The struck atom, initially at rest, has momentum squared $2M_2T$. Momentum conservation gives
$$2M_2tE=p^2+p'^2-2pp'\cos\theta .$$
Divide by $p^2=2M_1E$ to get $At=2-t-2\sqrt{1-t}\cos\theta$, or
$$\cos\theta=\frac{1-(1+A)t/2}{\sqrt{1-t}}. \tag{8}$$
The fraction of forward momentum lost is then
$$1-\frac{p'\cos\theta}{p}=\frac{(1+A)t}{2}. \tag{9}$$

This is not the quantity in $\sigma_1$. To first order in $t$, (8) gives $1-\cos\theta\simeq At/2$. The remaining $t/2$ in (9) is loss of speed. Depth per unit path depends on direction, not speed, and the energy loss already enters (7) through $dE/(NS)$. "Momentum-transfer scattering" must therefore mean the directional part, weighted by $1-\cos\theta$. If (9) is used as the damping weight, the phosphorus range becomes 105.5 nm. A random walk of 12000 ions, with energy fixed by (1) and angles drawn collision by collision, gives $130.0\pm0.3$ nm. It agrees with (7) and rejects the full momentum loss.

The soft form of the weight has its own limits. Expanding (8) one order further,
$$1-\cos\theta=\frac{At}{2}+\frac{2A-1}{8}t^2+O(t^3). \tag{10}$$
The $t^2$ coefficient follows from $(1-t)^{-1/2}=1+t/2+3t^2/8+\dots$: it is $(1+A)/4-3/8$. For phosphorus in silicon, $A=0.907$ makes it positive, so to this order the soft form underestimates the damping. With $\sigma_1$ replaced by $AS_n/(2E)$, the range is 132.7 nm instead of 129.9 nm, a shift of the expected sign.

## A light target with power-law scattering

Take nuclear stopping alone, $E_c\to0$, and
$$d\sigma=C E^{-2m}t^{-1-m}dt,\qquad 0<t<\gamma,\quad 0<m<1. \tag{11}$$
The upper limit $\gamma$ belongs to a head-on collision. In the centre-of-mass frame the atom has speed $M_1v/(M_1+M_2)$. Turning its velocity through the scattering angle $\Theta$ changes it by twice this speed times $\sin(\Theta/2)$. The recoil energy is therefore
$$t=\gamma\sin^2\frac{\Theta}{2},\qquad\gamma=\frac{4A}{(1+A)^2}. \tag{12}$$

Define $I=\int_0^\gamma t^{-m}dt=\gamma^{1-m}/(1-m)$ and $J=\int_0^\gamma t^{-1-m}(1-\cos\theta)dt$. Then $S_n=CE^{1-2m}I$ and $\sigma_1=CE^{-2m}J$. With $\kappa=J/I$, the exponential in (7) is $(E/E_0)^\kappa$, so
$$R=\frac{E_0^{2m}}{2mNCI},\qquad R_p=\frac{E_0^{2m}}{(2m+\kappa)NCI},\qquad \frac{R}{R_p}=1+\frac{\kappa}{2m}. \tag{13}$$

When $A\to0$, $\gamma\simeq4A$. Both $At/2$ and $-t^2/8$ in (10) are then of order $A^2$, and both must be kept. The omitted terms are of order $A^3$. Hence
$$\kappa\simeq\frac A2-\frac{\gamma}{8}\,\frac{1-m}{2-m}
=\frac A2\left[1-\frac{1-m}{2-m}\right]=\frac{A}{2(2-m)},$$
$$\frac{R}{R_p}\simeq1+\frac{A}{4m(2-m)}. \tag{14}$$
For $m=1/2$ this is $1+A/3$. The soft weight alone would give $1+A/2$, even though the target is light and every deflection is small. Numerical integration with the full cosine (8), at $A=10^{-3}$, gives $(R/R_p-1)/A=0.334$ for $m=1/2$ and 0.450 for $m=1/3$, in agreement with (14).

## Energy loss tied to angle

Equation (1) replaces separate collisions by a smooth loss. In a real collision, a large deflection and a large energy loss can occur together. To keep this link, let $R_p(E)$ be the mean displacement along the initial direction, starting at energy $E$, and follow the ion through a short path $ds$. After a deflection, symmetry about the new direction leaves a mean displacement $R_p(E-T)$ along it, whose component on the old direction is $\cos\theta\,R_p(E-T)$. Thus
$$R_p(E)=ds+R_p(E-NS_eds)+N\,ds\int d\sigma[\cos\theta R_p(E-T)-R_p(E)],$$
to first order in $ds$. Expanding the electronic term and dividing by $ds$,
$$1=NS_eR_p'(E)+N\int d\sigma\,[R_p(E)-\cos\theta R_p(E-T)]. \tag{15}$$

For comparison, differentiate (7) with respect to $E_0$. The outer limit gives $1/(NS)$ and the exponent gives $-\sigma_1R_p/S$, so
$$1=NSR_p'+N\sigma_1R_p. \tag{16}$$
Now write the bracket in (15) as
$$(1-\cos\theta)R_p(E)+\cos\theta\,[R_p(E)-R_p(E-T)].$$
Equation (16) follows if the last difference is replaced by $TR_p'$ and its factor $\cos\theta$ by 1. If $R_p$ is linear in $E$, the first replacement is exact, and the second adds the positive term $NR_p'\int d\sigma(1-\cos\theta)T$ to the right side of (16). Formula (7) then gives too small a range. Physically, strongly deflected ions have also lost much energy, so they have less path left on which to move in their new directions. Formula (7) gives those directions too much path.

Equal masses with $m=1/2$ and no electronic loss show how large this can be. Here $\gamma=1$, $\cos\theta=\sqrt{1-t}$ and $I=2$. Integration by parts gives
$$J=\int_0^1t^{-3/2}(1-\sqrt{1-t})dt=-2+\int_0^1\frac{dt}{\sqrt{t(1-t)}}=\pi-2.$$
By (13), the path formula yields $R_p=E_0/[NC(I+J)]=E_0/(\pi NC)$. In (15), try $R_p=\beta E$. The factor $E$ cancels against $E^{-2m}=E^{-1}$, and
$$\frac1{NC\beta}=\int_0^1t^{-3/2}[1-(1-t)^{3/2}]dt=-2+3\int_0^1\sqrt{\frac{1-t}{t}}\,dt=\frac{3\pi}{2}-2,$$
because the last integral is $\pi/2$. Therefore
$$\frac{R_p^{(15)}}{R_p^{(7)}}=\frac{\pi}{3\pi/2-2}=1.158. \tag{17}$$
Formula (7) falls 14 percent short of the solution of (15). The mean path length obeys (15) with $\cos\theta$ set to 1. Its linear solution has $1/(NC\beta)=\int_0^1t^{-1/2}dt=2$, the same as in (13). The whole discrepancy in this case therefore comes from the link between angle and energy loss, not from a wrong path length.

## Phosphorus in silicon

The elastic interaction is the Ziegler–Biersack–Littmark universal potential, $V(r)=Z_1Z_2\Phi(r/a)/r$, with $a=0.8854/(Z_1^{0.23}+Z_2^{0.23})$ bohr and
$$\begin{aligned}\Phi(x)={}&0.18175e^{-3.1998x}+0.50986e^{-0.94229x}\\&+0.28022e^{-0.4029x}+0.02817e^{-0.20162x}.\end{aligned}$$
For impact parameter $b$ and centre-of-mass energy $E_{cm}=EM_2/(M_1+M_2)$, the classical orbit gives
$$\Theta=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-V/E_{cm}-b^2/r^2}},$$
where $r_0$ is the distance of closest approach. Equations (8) and (12) then supply $\theta$ and $T$, with $d\sigma=2\pi b\,db$. Electronic stopping is the Lindhard–Scharff form, with ion speed $v$:
$$S_e=\frac{8\pi Z_1^{7/6}Z_2\,v}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}} .$$
The path ends at $E_c=50$ eV. These choices give:

| $E$ (eV) | $NS_n$ (eV/nm) | $NS_e$ (eV/nm) | $s$ (nm) | $\langle\cos\alpha\rangle$ |
|---|---|---|---|---|
| 100000 | 327 | 278 | 0 | 1.000 |
| 50000 | 394 | 196 | 83.7 | 0.814 |
| 20000 | 440 | 124 | 135.3 | 0.585 |
| 10000 | 435 | 88 | 153.6 | 0.441 |
| 3000 | 361 | 48 | 168.2 | 0.261 |
| 1000 | 265 | 28 | 173.8 | 0.158 |

The table answers the opening question. Multiplying each path interval by the average of its two end cosines gives depth contributions of
$$75.9+36.1+9.4+5.1+1.2=127.7\ \mathrm{nm}.$$
The last 4.9 nm of path adds less than 0.8 nm. Even with this last piece added, the coarse sum lies slightly below the full integral, 129.9 nm (1299 angstrom), because down to 1000 eV the cosine falls ever more steeply with path length, so its curve runs above the chords. More than half of the depth is gained before the energy has halved, while the mean cosine is still above 0.8. More than half of the fall in the mean cosine comes in the last quarter of the path: $N\sigma_1$ rises from 0.0016 per nm at 100000 eV to 0.136 per nm at 1000 eV.

Equation (15), with the same cross sections, gives 140.5 nm (1405 angstrom). A walk with energy lost collision by collision gives $141.1\pm0.5$ nm. Formula (7) is thus 7.5 percent low relative to (15). The mean path from (15) is 175.9 nm, slightly shorter than $R$, so a longer path cannot explain the greater depth. As in (17), angle and energy loss are linked; here one collision can take up to 99.8 percent of the energy.

Phosphorus is a donor in silicon, so after annealing such an implant can form an n-type layer at a depth of order 0.1 µm. The largest model errors sized here, apart from channelling, are the 7.5 percent above and the electronic stopping. Raising or lowering $S_e$ by 20 percent, with nuclear scattering fixed, moves (7) to 123.7 or 137.0 nm. The missing surface matters little: 0.04 percent of the walking ions cross its plane. A wafer tilt of 7 degrees lowers the depth by 1.0 nm.

The assumption that crystalline wafers break is randomness. Rough estimates of the critical angle for channelling along a $\langle100\rangle$ axis give 3 to 4 degrees. A 7 degree tilt exceeds it, but ions may still scatter into channels. With electronic stopping alone, the path would be about 700 nm, four times $R$. This is only a rough guide to the depth of a possible tail, because electronic stopping in a channel can differ from that in a random solid. The model does not give the fraction of ions in the tail, and so cannot say how far the mean moves.

Annealing broadens the profile further. For 10 s at 1273 K, a rough diffusivity of $4\,e^{-3.7\,\mathrm{eV}/k_BT}$ cm²/s gives $\sqrt{2Dt}\approx4$ nm. Variances add for constant $D$ away from the surface, so the calculated depth spread of 51 nm grows by only about 0.2 nm. This holds for a lightly doped crystal without damage. The damage left by the implant itself, or high doping, can raise $D$ and make the real broadening much larger. The numerical output below lists the remaining values; its comparison of $S_n$ with the universal fit covers only energies above 1000 eV.

## Computed results

```
ion energy 100000 eV; end-of-path energy 50 eV
ion mass 30.974 u; target mass 28.085 u; A = 0.9067
largest energy fraction per collision 0.9976
lattice constant (rounded) 0.543 nm
atomic density 49.97 per nm^3
screening length 0.01267 nm; largest impact par. 0.1532 nm
largest deviation of Sn from universal fit 0.86 percent
E(eV)  N*Sn(eV/nm)  N*Se(eV/nm)  N*sigma1(1/nm)  s(nm)  G1  <cos>
100000  327.4  277.7  0.00160  0.00  0.0000  1.0000
50000  393.6  196.3  0.00388  83.67  0.2061  0.8137
20000  440.0  124.2  0.01098  135.31  0.5370  0.5845
10000  435.0  87.8  0.02191  153.58  0.8177  0.4414
3000  361.2  48.1  0.06140  168.22  1.3428  0.2611
1000  264.5  27.8  0.13613  173.81  1.8466  0.1578
path length R 178.66 nm
projected range Rp, path formula 129.94 nm = 1299.4 angstrom
ratio Rp/R 0.7273
Rp with soft-collision damping A*Sn/(2E) 132.73 nm
Rp with full momentum loss as damping (wrong) 105.54 nm
ions per random walk 12000
fixed-energy walk: depth 130.02 +- 0.27 nm
half path <P1>: walk 0.7975, formula 0.7953
half path <P2>: walk 0.5322, formula 0.5312
correlated walk: depth 141.09 +- 0.46 nm
correlated walk: standard deviation of depth 50.78 nm
backward equation: Rp 140.48 nm = 1404.8 angstrom
backward equation: mean path length 175.88 nm
path formula relative to backward eq. -7.50 percent
light target (R/Rp-1)/A: m=1/2 0.3336, m=1/3 0.4504
equal masses, m=1/2: exact/path formula 1.1582
closed form of that ratio 1.1582
ions that cross the surface plane 0.04 percent
mean depth of ions that never cross 141.15 nm
Rp with Se +20 percent 123.67 nm; -20 percent 137.03 nm
Rp with impact-parameter limit times 1.5 129.93 nm
path left below end energy, estimate 0.71 nm
depth lost by 7 degree tilt 0.97 nm
<100> channelling critical angle, rough 3.1 degrees
path with electronic stopping alone 704 nm
anneal 1273 K, 10 s; rough D0 4 cm2/s, Ea 3.7 eV
diffusion length sqrt(2Dt), rough 4.2 nm
```
